# Vacuum-boundary dipole energy of ionic cells and the ion-wrapping jump

## Result

A periodic cell of fixed volume \(V\) holds point charges \(q_i\) (in units of \(e\)) at positions \(\mathbf r_i\), with \(\sum_i q_i=0\). Copy the cell, with these positions, into a large sphere surrounded by vacuum. As the sphere grows, the energy per cell tends to

\[
E_{\rm vac}=E_{\rm tin}+c\,|\mathbf M|^2,\qquad \mathbf M=\sum_i q_i\mathbf r_i,\qquad c=\frac{2\pi k_e}{3V},
\]

where \(k_e=e^2/(4\pi\varepsilon_0)\) and \(E_{\rm tin}\) is the Ewald energy without its \(\mathbf k=0\) term, which describes conducting surroundings. Replacing one ion by its image at \(\mathbf r_i+\mathbf L\), with \(\mathbf L\) a lattice vector, leaves \(E_{\rm tin}\) unchanged but shifts the total by

\[
\Delta E=c\left(2q_i\,\mathbf M\cdot\mathbf L+q_i^2|\mathbf L|^2\right).
\]

Along a trajectory, \(\mathbf M\) must therefore be built from unwrapped coordinates, which follow each ion continuously through cell faces. Unwrapping does not supply an absolute dipole. The images in the first frame are an input, and they fix how the sphere is terminated. The jump is a true energy difference between two differently terminated spheres; it becomes an error when it is inserted into one continuous motion.

## Derivation

**The ordered sum.** The Coulomb sum over cells is conditionally convergent, so its order must be specified. Spherical order is imposed by a weight that depends on the cell vector \(\mathbf n\) alone:

\[
E(s)=\frac{k_e}{2}\sum_{\mathbf n}e^{-s n^2}\sum_{ij}{}^{'}\frac{q_iq_j}{|\mathbf r_{ij}+\mathbf n|},\qquad \mathbf r_{ij}=\mathbf r_i-\mathbf r_j,\quad s\to0 .
\]

The prime omits \(i=j\) at \(\mathbf n=0\). Split \(1/x=\mathrm{erfc}(\alpha x)/x+\mathrm{erf}(\alpha x)/x\). The first part decays fast, so \(s=0\) can be set there at once. The second is smooth, and Poisson summation turns its lattice sum into

\[
\sum_{\mathbf n}e^{-sn^2}\frac{\mathrm{erf}(\alpha|\mathbf r+\mathbf n|)}{|\mathbf r+\mathbf n|}=\frac1V\sum_{\mathbf k}\hat F_s(\mathbf k),\qquad
\hat F_s(\mathbf k)=\int e^{-i\mathbf k\cdot\mathbf x}e^{-sx^2}\frac{\mathrm{erf}(\alpha|\mathbf r+\mathbf x|)}{|\mathbf r+\mathbf x|}\,d^3x .
\]

**Terms with \(\mathbf k\neq0\).** Multiplication by \(e^{-sx^2}\) smears the Fourier transform over a width of order \(\sqrt s\). Without the weight, the transform is \(4\pi k^{-2}e^{-k^2/4\alpha^2}e^{i\mathbf k\cdot\mathbf r}\), which is smooth near any nonzero \(\mathbf k\), so \(\hat F_s(\mathbf k)\) tends to this value. At \(\mathbf k=0\) the smearing sits on the \(1/k^2\) singularity, and the term needs its own calculation.

**The term \(\mathbf k=0\).** The function \(\mathrm{erf}(\alpha x)/x\) is the potential of a unit Gaussian charge proportional to \(e^{-\alpha^2x^2}\). The integral \(\hat F_s(0)\) is thus the potential of this Gaussian convolved with \(e^{-sx^2}\), whose integral is \((\pi/s)^{3/2}\). A convolution of Gaussians is a Gaussian \(\propto e^{-\beta^2x^2}\) with \(1/\beta^2=1/s+1/\alpha^2\). Hence

\[
\hat F_s(0)=\left(\frac{\pi}{s}\right)^{3/2}\frac{\mathrm{erf}(\beta r)}{r}
=\left(\frac{\pi}{s}\right)^{3/2}\frac{2\beta}{\sqrt\pi}\left(1-\frac{\beta^2r^2}{3}+\dots\right).
\]

With \(\beta=\sqrt s\,(1-s/2\alpha^2+\dots)\), the prefactor is \((2\pi/s)(1-s/2\alpha^2+\dots)\), and

\[
\hat F_s(0)=\frac{2\pi}{s}-\frac{\pi}{\alpha^2}-\frac{2\pi}{3}r^2+O(s).
\]

**Sum over charges.** The first two terms are independent of \(r\) and are multiplied by \(\sum_{ij}q_iq_j=(\sum_iq_i)^2=0\). For the third, expand the square:

\[
\sum_{ij}q_iq_j|\mathbf r_i-\mathbf r_j|^2
=2\Big(\sum_jq_j\Big)\sum_iq_ir_i^2-2\Big|\sum_iq_i\mathbf r_i\Big|^2=-2|\mathbf M|^2 .
\]

The \(\mathbf k=0\) contribution is therefore

\[
\frac{k_e}{2V}\left(-\frac{2\pi}{3}\right)\left(-2|\mathbf M|^2\right)=\frac{2\pi k_e}{3V}|\mathbf M|^2=c|\mathbf M|^2 .
\]

The reciprocal sum also contains the omitted self term, \(\mathrm{erf}(\alpha x)/x\to2\alpha/\sqrt\pi\) as \(x\to0\), which must be subtracted with the factor \(\tfrac12q_i^2\). The remaining terms are

\[
E_{\rm tin}=k_e\Big[\frac12\sum_{\mathbf n,ij}{}^{'}q_iq_j\frac{\mathrm{erfc}(\alpha|\mathbf r_{ij}+\mathbf n|)}{|\mathbf r_{ij}+\mathbf n|}
+\frac{2\pi}{V}\sum_{\mathbf k\ne0}\frac{e^{-k^2/4\alpha^2}}{k^2}|S(\mathbf k)|^2-\frac{\alpha}{\sqrt\pi}\sum_iq_i^2\Big],
\]

with \(S(\mathbf k)=\sum_iq_ie^{i\mathbf k\cdot\mathbf r_i}\). Shifting an ion by \(\mathbf L\) relabels \(\mathbf n\) in the first sum and multiplies a term of \(S\) by \(e^{i\mathbf k\cdot\mathbf L}=1\). This proves that \(E_{\rm tin}\) does not depend on the image. In the dipole term, \(\mathbf M\to\mathbf M+q_i\mathbf L\), and expanding the square gives \(\Delta E\).

Nothing here used a cubic cell: the factor \(1/3\) comes from the spherical order.

**From the Gaussian weight to a sharp sphere.** In the energy per cell of a finite sphere of radius \(R\), the weight of \(\mathbf n\) is the number of cell pairs with that separation, divided by the number of cells. For large \(R\) this ratio approaches the overlap fraction of two spheres, \(f(n)=1-3n/(4R)+n^3/(16R^3)\) for \(n<2R\) and zero beyond. The \(\mathbf k=0\) integral is then the potential \(\phi(r)\) of a radial charge density \(f\), smeared by the Gaussian of width \(1/\alpha\). Near the centre this density tends to 1 as \(R\to\infty\), so \(\nabla^2\phi=-4\pi\) and \(\phi=\text{constant}-2\pi r^2/3\). The constant cancels by neutrality, and the \(r^2\) term is the one found above. For \(\mathbf k\ne0\) the smearing in \(\mathbf k\) has a width of order \(1/R\) and again disappears in the limit.

**Macroscopic meaning.** A sphere of uniform polarization \(\mathbf P=e\mathbf M/V\) has the internal field \(-\mathbf P/(3\varepsilon_0)\) and the energy density \(P^2/(6\varepsilon_0)\). Multiplying by \(V\) gives \(e^2|\mathbf M|^2/(6\varepsilon_0V)=c|\mathbf M|^2\). A wide thin slab polarized along its normal has the field \(-\mathbf P/\varepsilon_0\) instead, so its dipole energy is three times larger. The formula belongs to a sample shape and its surroundings as well as to a cell.

**Forces.** Since \(\partial|\mathbf M|^2/\partial\mathbf r_i=2q_i\mathbf M\),

\[
\mathbf F_i^{\rm dip}=-2c\,q_i\mathbf M .
\]

These forces sum to zero by neutrality. When ion \(i\) is wrapped by \(\mathbf L\), the force on it jumps by \(-2cq_i^2\mathbf L\), and the forces on all other ions jump too, because they share \(\mathbf M\).

## Scheme

Let \(\boldsymbol\sigma_i\) be the wrapped fractional coordinates in \([0,1)\) and \(\mathbf s_i=\boldsymbol\sigma_i+\mathbf m_i\) the unwrapped ones, with integer \(\mathbf m_i\). For a new frame,

\[
\mathbf s_i^{\rm old}-\boldsymbol\sigma_i^{\rm new}=\mathbf m_i^{\rm new}-(\mathbf s_i^{\rm new}-\mathbf s_i^{\rm old}).
\]

If each component of the true step is below \(1/2\) in magnitude, rounding the left side returns \(\mathbf m_i^{\rm new}\).

```
input: cell matrix h (rows = lattice vectors), charges q,
       initial unwrapped fractions s   # record this choice
require |sum(q)| < tolerance
V = |det h|;  c = 2*pi*ke/(3*V)

for each frame with wrapped fractions sigma:
    m = round(s - sigma)               # integers, per component
    s = sigma + m                      # unwrapped fractions
    r = s h
    M = sum_i q[i]*r[i]
    E_tin, F_tin = ewald(q, r, h)      # no k = 0 term
    E = E_tin + c*dot(M, M)
    F[i] = F_tin[i] - 2*c*q[i]*M       # for every ion i
```

If the integrator already keeps unwrapped positions, the two lines that form `m` and `s` are not needed. The Ewald routine may wrap its own copy of the positions, but \(\mathbf M\) must not be computed from that copy. In Monte Carlo, a displacement \(\mathbf d\) of one ion changes the dipole energy by \(c(2q_i\mathbf M\cdot\mathbf d+q_i^2d^2)\), with \(\mathbf d\) the actual displacement before any wrapping.

**Cost.** The dipole term needs one pass over the \(N\) ions for \(\mathbf M\) and one for the forces, hence \(O(N)\) operations, and three stored integers per ion. A single-ion Monte Carlo update of this term costs \(O(1)\).

**Stability.** Storing an integer plus a fresh wrapped coordinate prevents rounding errors from accumulating over frames. The time step must resolve the fastest oscillation under the total force, to which the dipole term contributes. Its share in the acceleration of \(\mathbf M\) is

\[
\ddot{\mathbf M}^{\rm dip}=\sum_i\frac{q_i\mathbf F_i^{\rm dip}}{m_i^{\rm ion}}=-\Big(2c\sum_i\frac{q_i^2}{m_i^{\rm ion}}\Big)\mathbf M ,
\]

where \(m_i^{\rm ion}\) are the masses. The bracket has the units of a squared angular frequency, but it is not by itself the frequency of a mode, because the other forces also act on \(\mathbf M\). In the cubic point-charge model below, for displacements proportional to \(q_i/m_i^{\rm ion}\), the forces from \(E_{\rm tin}\) cancel this term in \(\ddot{\mathbf M}\) to first order in the displacement. The cancellation does not hold ion by ion: Coulomb forces perpendicular to the displacement remain on the Cu ions. The actual oscillation depends on these forces as well as on the short-range ones.

## Worked example: a copper ion crossing a face

The model is cubic Cu2O with formal charges \(+1\) on four Cu ions and \(-2\) on two O ions, and a rough lattice constant \(a=0.43\) nm. Then \(V=0.079507\) nm³ and \(c=37.9319\) eV/(e nm)².

**Initial images.** If all coordinates of the usual crystal setting are placed in \([0,1)\), the result is \(\mathbf M=(0.43,0.43,0.43)\) e nm and a dipole energy of 21.04 eV per cell, although the bulk crystal is nonpolar. Moving three Cu ions by one lattice vector each, along \(-x\), \(-y\) and \(-z\), removes this dipole. The crystal is then shifted rigidly, which leaves \(\mathbf M\) alone because the cell is neutral. In the order Cu, Cu, Cu, Cu, O, O, the \(x\) coordinates are 0.42, 0.205, 0.635, 0.42, 0.3125 and 0.5275 nm, so

\[
M_x=(0.42+0.205+0.635+0.42)-2(0.3125+0.5275)=1.68-1.68=0 .
\]

**The path.** The first Cu ion starts 0.01 nm below the face at \(x=a\) and moves by \(u\) along \(x\), with the other ions of the cell held fixed. Energies are in eV per cell; in the last column this ion alone is wrapped.

| \(u\) (nm) | \(E_{\rm tin}\) | \(E_{\rm vac}\), unwrapped | \(E_{\rm vac}\), wrapped |
|---|---|---|---|
| 0.000 | −68.7128 | −68.7128 | −68.7128 |
| 0.009 | −68.7158 | −68.7128 | −68.7128 |
| 0.011 | −68.7173 | −68.7127 | −62.0579 |
| 0.020 | −68.7266 | −68.7114 | −62.3502 |

At the face, \(M_x=0.01\) e nm and \(L_x=-0.43\) nm. The jump is

\[
\Delta E=37.9319\,\left[2(0.01)(-0.43)+0.43^2\right]=37.9319\times0.1763=6.687\ \text{eV},
\]

or 1.071 aJ. This is 259 times the thermal energy at 300 K. The dipole force on the ion changes from \(-0.76\) to \(+31.86\) eV/nm, a jump of \(2ca=32.62\) eV/nm. After wrapping, \(M_x\) is negative, so the force drives the positive ion further along \(+x\); this is why the last column falls after its jump.

**Why the unwrapped energy is so flat.** For fixed \(s\), the weight in \(E(s)\) does not depend on \(u\), and every Coulomb term is harmonic in the ion's displacement away from other ions. The limit \(E_{\rm vac}\) is then harmonic too, so its three second derivatives sum to zero. The Cu site lies on a threefold axis that permutes \(x\), \(y\) and \(z\), which makes the three equal, hence zero. Inversion symmetry at the site removes odd powers, so the first possible change along \(x\) is quartic. Since the dipole part is \(cu^2\), \(E_{\rm tin}\) must begin as \(-cu^2\): at \(u=0.01\) nm this is \(-0.0038\) eV, and the computed change is \(-0.0037\) eV. The flatness holds only along the cube axes, because the mixed second derivatives do not vanish: a displacement of 0.01 nm changes \(E_{\rm vac}\) by about \(-0.077\) eV along \([111]\), the Cu–O direction, and by about \(+0.038\) eV along \([1\bar10]\). The point-charge model has no short-range repulsion, so none of this is a prediction of the real restoring force.

## Independent tests

The ordered sum was evaluated directly with weights \(e^{-n^2/R^2}\), for five \(R\) between 4.5 and 8 times \(V^{1/3}\), and extrapolated to infinite \(R\). With the ion on the face, it gave −68.7127 eV for the unwrapped image and −62.0253 eV for the wrapped one. Their difference, 6.6874 eV, agrees with the jump formula. Moving a neutral group of two Cu and one O by \(-a\) along \(x\) returned −68.7127 eV: wrapping a neutral group as a whole does no harm.

A skew cell tested the independence from cell shape. Its vectors were (0.50, 0, 0), (0.10, 0.45, 0) and (0.05, −0.08, 0.55) nm. Charges 1, 2, −1 and −2 were placed at the fractions (0.1, 0.2, 0.3), (0.7, 0.6, 1.1), (0.4, 0.9, 0.7) and (0.2, 0.5, −0.1). Direct sum and formula both gave 4.2434 eV.

The claim about a physical sphere was tested with complete finite spheres, counting all pairs of cells. The largest, with 33401 cells, had −67.710 eV per cell unwrapped and −60.781 eV wrapped. These lie 1.0 and 1.2 eV above the infinite-size values, so a finite sphere of this size is still far from the limit. A surface contribution per cell scales as surface over volume, \(N_c^{-1/3}\) for \(N_c\) cells. A straight-line fit in this variable, for radii from \(10a\) to \(20a\), gave −68.711 and −62.023 eV, within about 0.003 eV of the formula. This closeness is partly accidental: the surface of the sphere is stepped, and other choices of radii in the same range shift the fitted limits by up to about 0.07 eV. The test supports the formula to that accuracy, which is about one percent of the jump.

## Failure modes and limits

**Steps that are too long.** A fractional step from 0.1 to 0.7 is read as \(-0.4\) instead of \(+0.6\), and \(\mathbf M\) is then wrong by \(q_i\mathbf L\) in all later frames. A test path of 200 random steps, with components between −0.35 and 0.45, was recovered from its wrapped frames. The remedy for long steps is to store frames more often or to save the image integers during the run.

**Ions that travel.** After the Cu ion has crossed one full cell, the bulk configuration and \(E_{\rm tin}\) are restored, but \(M_x=0.43\) e nm and the dipole energy is 7.01 eV. For \(p\) cells, starting from \(\mathbf M=0\), it is \(p^2\) times as large. This is correct for the stated sphere: the same ion has moved in every cell, and charge has collected on the surface. If the intended system has electrodes or compensating surface charge that cancel the depolarizing field, \(E_{\rm tin}\) is the appropriate energy.

**No zero-dipole choice.** Changing images adds integer combinations of \(q_i\mathbf L\) to \(\mathbf M\), and this may never reach zero. A cubic cell with \(+1\) at the corner and \(-1\) at the centre has \(M_x=-a/2\) plus integer multiples of \(a\). In its \(2\times2\times2\) supercell, the eight anions give \(M_x=-4a\) relative to their cations, and image changes come in steps of \(2a\), so zero can be reached.

**Charged cells.** If \(Q=\sum_iq_i\ne0\), moving the origin by \(\mathbf b\) changes \(\mathbf M\) by \(-Q\mathbf b\), and the term \(2\pi/s\) no longer cancels. The formula then has no meaning, so the neutrality check should stop the calculation.

**Large cells.** For a cubic cell of side \(L\) with \(\mathbf M=0\) before wrapping, \(\Delta E=2\pi k_eq^2/(3L)\). The jump decays only as \(1/L\). For a unit charge, it falls from 7.01 eV at 0.43 nm to 0.70 eV at 4.3 nm, still about 27 times the thermal energy at 300 K.

## The model beside real Cu2O

The lattice constant of 0.43 nm, the gap of 2 eV and the high-frequency permittivity \(\varepsilon=6.5\) used here are rough values for Cu2O. In a point-charge model with all charges halved the jump is 1.67 eV, but this is not a correction for covalency. In an insulator, carrying an ion through a lattice vector with the gap open changes the dipole per cell by an integer multiple of \(e\mathbf L\), whatever the static partial charge of the ion. Frozen ions also omit electronic polarization. For a sphere with ionic polarization \(P_0\), an induced part \(p\) and \(\chi=\varepsilon-1\), the energy density is

\[
w=\frac{(P_0+p)^2}{6\varepsilon_0}+\frac{p^2}{2\varepsilon_0\chi}.
\]

Setting \(dw/dp=0\) gives \(p=-\chi P_0/(3+\chi)\), so \(P_0+p=3P_0/(3+\chi)\) and \(w=P_0^2/[2\varepsilon_0(3+\chi)]\). Both field and energy are thus multiplied by \(3/(\varepsilon+2)=0.353\), which lowers the macroscopic jump at formal charges to about 2.4 eV. The wrapped cell has a polarization of about 85 µC/cm² and a depolarizing field of about 320 MV/cm, or about 110 MV/cm after screening. That is some hundred times a rough breakdown scale of 1 MV/cm, and the potential drops by the gap voltage within 0.18 nm, less than one cell. A real sphere could not be expected to keep this termination: charge transfer or surface reconstruction would reduce the field. The 6.69 eV therefore measures the discontinuity in the point-charge model, and not an energy to be sought in a copper oxide sample.

The full set of computed values is in the numerical output below.

## Table of computed values

```
Coulomb constant e^2/(4 pi eps0): 1.439965 eV nm
lattice constant (rough): 0.43 nm, volume: 0.079507 nm^3
Cu-O distance: 0.1862 nm
prefactor 2 pi KE/(3V): 37.9319 eV/(e nm)^2
x of the six ions at rest (nm): [0.42   0.205  0.635  0.42   0.3125 0.5275]
y of the six ions at rest (nm): [ 0.1075  0.3225  0.1075 -0.1075  0.      0.215 ]
z of the six ions at rest (nm): [ 0.1075  0.1075 -0.1075  0.3225  0.      0.215 ]
|M| at rest, chosen images: 0.0000 e nm
E_tin at rest: -68.7128 eV per cell
M, all coordinates in [0,1) (e nm): [0.43 0.43 0.43]
E_dip, all coordinates in [0,1): 21.0408 eV
path: u (nm), E_tin, E_vac unwrapped, E_vac wrapped (eV per cell)
  0.000  -68.7128  -68.7128  -68.7128
  0.005  -68.7138  -68.7128  -68.7128
  0.009  -68.7158  -68.7128  -68.7128
  0.011  -68.7173  -68.7127  -62.0579
  0.015  -68.7209  -68.7124  -62.1881
  0.020  -68.7266  -68.7114  -62.3502
at the face: M_x unwrapped 0.0100, wrapped -0.4200 e nm
at the face: E_tin -68.7165 eV
at the face: E_dip unwrapped 0.0038 eV
at the face: E_dip wrapped 6.6912 eV
energy jump, formula: 6.6874 eV = 1.0714 aJ
energy jump, direct sums over cells: 6.6874 eV
direct sum, unwrapped: -68.7127 eV
direct sum, wrapped: -62.0253 eV
direct sum, neutral group moved: -68.7127 eV
finite spheres, largest: 33401 cells
largest sphere, unwrapped -67.710, wrapped -60.781 eV per cell
sphere limit, unwrapped -68.711, wrapped -62.023 eV per cell
skew cell: direct 4.2434, formula 4.2434 eV
dipole force on the ion, unwrapped: -0.7586 eV/nm
dipole force on the ion, wrapped: 31.8628 eV/nm
force jump: 32.6215 eV/nm
wrapped force from direct sums minus Ewald: 31.8628 eV/nm
after one full cell of travel: M_x 0.4300 e nm, E_dip 7.0136 eV
rough inputs: eps_inf 6.5, gap 2.0 eV, breakdown 1.0 MV/cm
polarization of the wrapped cell: 84.6 uC/cm2
depolarizing field, frozen ions: 318.6 MV/cm
electronic screening factor 3/(eps+2): 0.3529
depolarizing field, screened: 112.5 MV/cm
macroscopic jump after screening: 2.360 eV
length over which the gap voltage drops: 0.178 nm
jump with halved charges: 1.6719 eV
thermal energy at 300 K: 0.02585 eV, jump/thermal: 259
```
